# Reaction Against Desorption: The Half-Conversion Temperature of a Trapped Precursor

## Problem

In chemical vapour deposition a precursor molecule can land first in a weakly bound, trapped state on the surface. From there it either reacts to form a chemisorbed product or desorbs. Take both steps to be first-order processes with rates

$$k_r=\nu_r\,e^{-E_r/k_BT},\qquad k_d=\nu_d\,e^{-E_d/k_BT},$$

where $r$ stands for reaction and $d$ for desorption. Both barriers are measured from the bottom of the trapped well. The desorption barrier is the higher one by $\Delta=E_d-E_r=0.3$ eV, and the prefactor ratio is $R=\nu_d/\nu_r=1000$, desorption over reaction.

Assume that the molecule reaches the surface temperature $T$ before it leaves the well, that the prefactors do not depend on temperature, that free reaction sites are always available, that the product does not revert, and that desorbed molecules do not come back.

(a) Find the probability $P$ that a trapped molecule is converted.

(b) At what temperature is $P=1/2$, and is there more than one such temperature?

(c) For $E_r=0.5$ eV and $\nu_r=10^{12}$ s$^{-1}$, find the two rates and the lifetime of the trapped state at that temperature. Why do the two channels balance there?

(d) How wide is the crossover from conversion to desorption?

(e) What apparent activation energy does $P$ show?

(f) How strongly does the answer to (b) depend on errors in $\Delta$ and $R$?

The numbers are model parameters and describe no particular material. The algebra holds in atomic units with $k_B$ kept explicit; numerical energies are in eV.

## Hints

1. Write an equation for the probability $n(t)$ that the molecule is still trapped at time $t$. The probability of reacting between $t$ and $t+dt$ is $k_r\,n(t)\,dt$.
2. Divide numerator and denominator of $P$ by $k_r$. What does $P=1/2$ say about the two rates?
3. For (c), a prefactor can be absorbed into the barrier as a term proportional to $T$.
4. For (d) and (e), use the fact that $P$ depends on temperature only through the single variable $x=k_d/k_r$.
5. For (f), take the logarithm of the result of (b) before differentiating.

## Solution

### (a) Conversion probability

The trapped state loses probability through both channels:

$$\frac{dn}{dt}=-(k_r+k_d)\,n,\qquad n(0)=1\quad\Rightarrow\quad n(t)=e^{-(k_r+k_d)t}.$$

The mean lifetime is therefore $\tau=1/(k_r+k_d)$. Summing the probability of reaction over all times gives

$$P=\int_0^\infty k_r\,e^{-(k_r+k_d)t}\,dt=\frac{k_r}{k_r+k_d}=\frac{1}{1+x},\qquad x=\frac{k_d}{k_r}.$$

Inserting the rates,

$$x=\frac{\nu_d}{\nu_r}\,e^{-(E_d-E_r)/k_BT}=R\,e^{-\Delta/k_BT},\qquad P=\frac{1}{1+R\,e^{-\Delta/k_BT}}.$$

Only the barrier difference and the prefactor ratio remain. At fixed $\Delta$ and $R$, a common shift of both barriers or a common factor in both prefactors changes how long the molecule waits, but not which way it leaves.

$P$ is conditional on trapping. If an arriving molecule is trapped with probability $\alpha$, the probability that it sticks through this channel is $\alpha P$.

### (b) The half-conversion temperature

$P=1/2$ requires $1+x=2$, so $x=1$: the two rates are equal. Then

$$R\,e^{-\Delta/k_BT}=1\quad\Rightarrow\quad \frac{\Delta}{k_BT}=\ln R\quad\Rightarrow\quad T_{1/2}=\frac{\Delta}{k_B\ln R}.$$

With $\ln 1000=6.9078$,

$$k_BT_{1/2}=\frac{0.3}{6.9078}\ \text{eV}=0.04343\ \text{eV},$$

which is 0.001596 hartree. Dividing by $k_B=8.61733\times10^{-5}$ eV/K gives

$$T_{1/2}=504\ \text{K}.$$

To see that there is no second solution, differentiate. Since $dx/dT=x\Delta/(k_BT^2)$,

$$\frac{dP}{dT}=-\frac{1}{(1+x)^2}\frac{dx}{dT}=-\frac{x}{(1+x)^2}\frac{\Delta}{k_BT^2}=-P(1-P)\frac{\Delta}{k_BT^2}.$$

The last step uses $1-P=x/(1+x)$. For $\Delta>0$ the derivative is negative at every finite positive temperature, so $P$ falls steadily and can pass through one half only once. For $R=1000$ it does so at the temperature just found.

The two limits show what drives the fall. As $T\to0$, $x\to0$ and $P\to1$: the lower barrier wins. As $T\to\infty$, the exponential tends to one and $P\to1/(1+R)=0.000999$: the prefactors alone decide. The second limit is formal, because it needs $k_BT\gg\Delta$, far above any temperature at which this model of a surface would make sense.

### (c) Rates at the crossing, and why they balance

The desorption parameters are $E_d=0.8$ eV and $\nu_d=10^{15}$ s$^{-1}$. Because $k_BT_{1/2}=\Delta/\ln R$, the exponents are simple:

$$\frac{E_r}{k_BT_{1/2}}=\frac{0.5}{0.3}\ln 10^3=\ln 10^5,\qquad \frac{E_d}{k_BT_{1/2}}=\frac{0.8}{0.3}\ln 10^3=\ln 10^8.$$

Hence

$$k_r=10^{12}\times10^{-5}\ \text{s}^{-1}=10^7\ \text{s}^{-1},\qquad k_d=10^{15}\times10^{-8}\ \text{s}^{-1}=10^7\ \text{s}^{-1},$$

and the lifetime is $\tau=1/(2\times10^7\ \text{s}^{-1})=5\times10^{-8}$ s.

For the meaning of the balance, write both rates with one common reference frequency $\nu_0$ that does not depend on temperature:

$$k_i=\nu_0\,e^{-F_i/k_BT},\qquad F_i=E_i-k_BT\ln\frac{\nu_i}{\nu_0},\qquad i=r,d.$$

$F_i$ acts as a free-energy barrier, and $k_B\ln(\nu_i/\nu_0)$ is its entropy part. Choosing $\nu_0=\nu_r$ gives, at $T_{1/2}$,

$$F_r=0.5\ \text{eV},\qquad F_d=0.8\ \text{eV}-0.04343\times6.9078\ \text{eV}=0.5\ \text{eV}.$$

Desorption pays 0.3 eV more in energy, but has an entropy advantage of $k_B\ln R=5.95\times10^{-4}$ eV/K. At 504 K the advantage just repays the cost. In the language of transition-state theory, a departing molecule that can move and rotate freely has more accessible states than one held in the geometry needed for reaction.

The lifetime matters for the assumption of free sites. With an arrival flux $J$ per unit area, the steady density $N$ of trapped molecules follows from gain equal to loss, $J\alpha=(k_r+k_d)N$, so $N=J\alpha\tau$. The assumption of free sites requires this density to be small compared with that of the sites, and the product itself must not block them.

How far $\tau$ can change at fixed $P$ is seen at 450 K. Raising both barriers by 0.4 eV and dividing both prefactors by 100 leaves $P=0.696$ untouched, but multiplies the lifetime by $100\,e^{0.4\,\text{eV}/k_BT}$, from $2.77\times10^{-7}$ s to 0.836 s. At equal $J\alpha$, the steady density $N=J\alpha\tau$ would grow by the same factor, as long as free sites remain, so crowding would begin at a far lower flux.

### (d) Width of the crossover

The formula of part (a) gives:

| $T$ (K) | $P$ |
|---|---|
| 300 | 0.991 |
| 400 | 0.858 |
| 450 | 0.696 |
| 500 | 0.514 |
| 550 | 0.359 |
| 600 | 0.249 |
| 800 | 0.072 |

At the midpoint $P(1-P)=1/4$ and $\Delta/(k_BT_{1/2})=\ln R$, so the slope is

$$\left.\frac{dP}{dT}\right|_{T_{1/2}}=-\frac{\ln R}{4T_{1/2}}=-\frac{6.9078}{4\times504\ \text{K}}=-0.00343\ \text{K}^{-1}.$$

Near the midpoint, a rise of 10 K lowers $P$ by about 0.034.

For the outer parts of the curve, $P=0.9$ means $x=1/9$ and $P=0.1$ means $x=9$. Solving $R\,e^{-\Delta/k_BT}=x$ for the temperature gives $T=\Delta/[k_B\ln(R/x)]$, and therefore

$$T_{0.9}=\frac{\Delta}{k_B\ln(9R)}=382\ \text{K},\qquad T_{0.1}=\frac{\Delta}{k_B\ln(R/9)}=739\ \text{K}.$$

The crossover is broad, and it extends further on the hot side. The reason is that $\Delta/k_BT=\ln R\pm\ln 9$ at the two points: they lie symmetrically about the midpoint in $1/T$, hence not in $T$. The half-conversion temperature is thus the centre of a gradual change and not a threshold.

### (e) Apparent activation energy

Let $\beta=1/(k_BT)$ and define $E_\text{app}=-d\ln P/d\beta$, the energy read from an Arrhenius plot of $P$. From $\ln P=-\ln(1+x)$ and $dx/d\beta=-\Delta x$,

$$\frac{d\ln P}{d\beta}=-\frac{1}{1+x}\frac{dx}{d\beta}=\frac{\Delta x}{1+x}=\Delta(1-P)\quad\Rightarrow\quad E_\text{app}=-\Delta(1-P).$$

At $T_{1/2}$ this is $-0.15$ eV, and at 600 K it is $-0.3\times(1-0.249)\ \text{eV}=-0.225$ eV. The negative sign does not mean that a barrier is negative. The reaction step does speed up on heating, but desorption speeds up more.

$E_\text{app}$ changes with temperature, so an Arrhenius plot of $P$ is curved. It is nearly flat when almost every trapped molecule reacts, and its apparent energy approaches $-\Delta$ when $P\ll1$ and desorption dominates. In steady state the conversion rate per area is $k_rN=J\alpha P$, so a measured rate at constant flux shows this energy if $\alpha$ does not vary with temperature.

### (f) Sensitivity to the parameters

Take the logarithm of $T_{1/2}=\Delta/(k_B\ln R)$ and differentiate:

$$\frac{\delta T_{1/2}}{T_{1/2}}=\frac{\delta\Delta}{\Delta}-\frac{\delta(\ln R)}{\ln R}.$$

This is the first-order result for small changes. For finite changes the full formula gives:

- $\Delta=0.25$ eV or $0.35$ eV at $R=1000$: 420 K or 588 K.
- $R=500$ or $2000$ at $\Delta=0.3$ eV: 560 K or 458 K.

An error of 0.05 eV in the barrier difference moves the answer by 84 K, more than a factor of two in the prefactor ratio does. The value 504 K follows sharply from the stated inputs, but for a real precursor it would carry the uncertainties of $\Delta$ and $\ln R$, and it could shift further if an assumption of the model failed, for instance if the product could revert. If $R$ itself depends on temperature, the condition becomes the implicit equation $k_BT\ln R(T)=\Delta$, and the uniqueness shown in (b) has to be examined afresh.

## Variations

### Variation 1: the prefactors exchanged

*Keep both barriers, but let $\nu_r=10^{15}$ s$^{-1}$ and $\nu_d=10^{12}$ s$^{-1}$. Where is $P=1/2$ now?*

The ratio is now $R=1/1000$. Since $e^{-\Delta/k_BT}<1$ at every finite temperature,

$$P=\frac{1}{1+R\,e^{-\Delta/k_BT}}>\frac{1}{1+R}=\frac{1}{1.001}\approx0.999.$$

There is no half-conversion temperature. Formally, $\Delta/(k_B\ln R)$ is negative, because $\ln R<0$. Reaction now has both the lower barrier and the larger prefactor, so nothing is left to compensate.

A crossing at positive temperature needs $\Delta$ and $\ln R$ to have the same sign. If both are negative, the crossing exists, but $dP/dT$ is positive and heating favours conversion.

### Variation 2: a product that can revert

*Return to the original parameters at $T_{1/2}$, and let the product go back to the trapped state at the rate $k_b=k_r/10=10^6$ s$^{-1}$. What is the probability $m(t)$ of finding the product after 40 trapped-state lifetimes, and what is it in the end?*

The equations are now

$$\dot n=-(k_r+k_d)n+k_bm,\qquad \dot m=k_rn-k_bm,$$

with $n(0)=1$ and $m(0)=0$. Differentiate the second equation, insert the first, and eliminate $n$ through $k_rn=\dot m+k_bm$:

$$\ddot m+k_b\dot m=-(k_r+k_d)(\dot m+k_bm)+k_rk_bm,$$

$$\ddot m+(k_r+k_d+k_b)\dot m+k_dk_bm=0.$$

The trial solution $m\propto e^{-\lambda t}$ gives $\lambda^2-(k_r+k_d+k_b)\lambda+k_dk_b=0$. With $k_r=k_d=k$ and $k_b=0.1k$,

$$\lambda_{1,2}=\frac{k}{2}\left(2.1\mp\sqrt{2.1^2-0.4}\right),\qquad \lambda_1=0.04875\,k,\quad \lambda_2=2.05125\,k.$$

The initial conditions $m(0)=0$ and $\dot m(0)=k$ fix the combination

$$m(t)=\frac{k}{\lambda_2-\lambda_1}\left(e^{-\lambda_1t}-e^{-\lambda_2t}\right).$$

Forty lifetimes are $t=40/(2k)=20/k$, or $2\times10^{-6}$ s. The second exponential is then negligible, and

$$m=\frac{e^{-0.975}}{2.0025}=0.188.$$

Both $\lambda_1$ and $\lambda_2$ are positive, so $m\to0$ at long times: each return gives the molecule another chance to desorb, and desorption is final. The value $P=1/2$ still describes the first exit from the trapped state. It also describes the lasting yield if a further step fixes the product in a time much shorter than $1/k_b=10^{-6}$ s.
